Vacancy–interstitial annihilation with unequal initial concentrations

**Question**

I am modelling an anneal in which vacancies and self-interstitials destroy each other. With V and I for their concentrations and no thermal generation, I use

dV/dt = dI/dt = −kVI.

For equal initial concentrations I can replace V by I and get I = I₀/(1 + kI₀t), which falls as 1/t. My crystal starts with more vacancies than interstitials, V₀ > I₀. An exercise asks me to solve this case and to show that the minority defect eventually decays exponentially, not as inverse time. The reaction is still bimolecular, so why should the decay law change? And if V₀ and I₀ are almost equal, where does the 1/t law go?

**Answer**

The rate stays bimolecular, but one of its two factors stops changing. Each event removes one vacancy and one interstitial, so the surplus vacancies can never find a partner. Late in the anneal, each remaining interstitial moves through a nearly constant vacancy population.

I take k constant and both concentrations uniform on average, with no clusters, traps or surface. If interstitials are the majority, exchange the two names in the solution of these rate equations.

**The solution**

Subtracting the two rate equations gives d(V − I)/dt = 0, so

V − I = V₀ − I₀ ≡ Δ > 0.

You could now insert V = I + Δ and use partial fractions. It is shorter to follow the ratio q = I/V. Both concentrations stay positive, because each one's loss rate is proportional to itself. We may therefore take logarithms:

d(ln q)/dt = (1/I)dI/dt − (1/V)dV/dt
= −kV + kI
= −kΔ.

The right side is constant. With x = I₀/V₀,

q(t) = x exp(−kΔt).

The ratio is thus exponential from the start, within this model. To recover I, use I = qV = q(I + Δ), so that I(1 − q) = qΔ and

I(t) = Δq/(1 − q) = Δx exp(−kΔt) / [1 − x exp(−kΔt)],
V(t) = I(t) + Δ = Δ/(1 − q).

At t = 0 we have q = x and Δ = V₀(1 − x), so I = V₀x = I₀, as required.

**Why the tail is exponential**

As t grows, q goes to zero and the denominator goes to 1:

I(t) → I_tail(t) = Δx exp(−kΔt).

The prefactor is Δx = I₀(1 − x), not I₀. Early on, V exceeds Δ and interstitials disappear faster than the final rate, which lowers the amplitude of the tail.

Since I_tail = Δq, the quality of the approximation follows at once:

I_tail/I = 1 − q.

The tail lies below the full solution by the fraction q of that solution. This fraction falls to a chosen ε < x at

t_ε = ln(x/ε)/(kΔ).

To exclude an inverse-time law, look at the slope on a log-log plot. From dI/dt = −kVI,

−d(ln I)/d(ln t) = kVt = kΔt/(1 − q).

For a 1/t law this slope would approach 1. Here it grows without bound, and tI → 0. On a semilogarithmic plot the slope magnitude is −d(ln I)/dt = kV, which settles at kΔ.

**Where the 1/t law went**

Invert the solution:

1/I = (1/q − 1)/Δ = [(V₀/I₀)exp(kΔt) − 1]/Δ.

Because V₀/I₀ = 1 + Δ/I₀, this becomes

1/I = [exp(kΔt) − 1]/Δ + exp(kΔt)/I₀.

Now let Δ → 0 at fixed t. The first term tends to kt and the second to 1/I₀, which gives your result I = I₀/(1 + kI₀t).

For small but nonzero Δ, the same form holds approximately while kΔt ≪ 1. It looks like 1/(kt) once kI₀t ≫ 1. Both conditions can be met if Δ ≪ I₀, in the window

1/(kI₀) ≪ t ≪ 1/(kΔ).

Take V₀/I₀ = 1.001:

- At kV₀t = 30, kΔt is 0.030. The log-log slope is 0.983 and ktI = 0.953, close to the inverse-time value 1.
- At kV₀t = 1000, kΔt is 0.999 and the slope has risen to 1.58.
- At kV₀t = 10000, kΔt is 9.99, the slope is 9.99 and ktI has fallen to 0.0005.

So, within the rate equations, a nearly balanced population first follows 1/t and then leaves it when I has become comparable with Δ. Near balance these equations have a limit of their own. If the two species are placed independently at random, V − I fluctuates from place to place. For two equally mobile species, each with diffusion coefficient D₁, the rms local imbalance is √(2V₀)(8πD₁t)^(−3/4), and at exact balance the decay ends as t^(−3/4), not 1/t. For V₀ = 10¹⁷ cm⁻³ and a capture radius of 0.5 nm, this imbalance is about half of Δ at kV₀t = 1000 in the case above, and the t^(−3/4) law would overtake 1/t near kV₀t ≈ 8×10⁵. Defects created as nearby pairs have weaker long-range fluctuations of V − I.

**The rate constant**

For diffusion-limited annihilation, suppose that a pair reacts on reaching separation a. Two independent walkers have relative diffusion coefficient D = D_I + D_V. The steady concentration around an absorbing sphere is c(r) = c∞(1 − a/r), with slope c∞/a at r = a. The inward flux is

4πa²D(c∞/a) = 4πaDc∞,

and therefore k = 4πa(D_I + D_V).

This profile needs time to form. For an initially uniform concentration, rc obeys the one-dimensional diffusion equation, with solution

c = c∞{1 − (a/r)erfc[(r − a)/(2√(Dt))]}.

Its slope at r = a is c∞[1/a + 1/√(πDt)]. The early rate constant is therefore larger by the factor 1 + a/√(πDt). At Dt = 25a² this factor is 1.1128, and a direct numerical solution of radial diffusion gives the same digits.

**An example: carbon defects in 4H-SiC**

Consider the carbon sublattice of an electron-irradiated epilayer at 500 K. Let the carbon interstitials move while the carbon vacancies are practically frozen. These rough inputs set the scale:

V₀ = 1.0×10¹⁷ cm⁻³, I₀ = 2.0×10¹⁶ cm⁻³
a = 0.5 nm = 5×10⁻⁸ cm
D_I = (10⁻³ cm²/s)exp(−0.80 eV/k_BT), k_BT = 0.04309 eV

Irradiation creates vacancies and interstitials in pairs, and recombination of close pairs preserves V − I. The imbalance must come from elsewhere. I assume that some interstitials have already been lost to clusters, and that V₀ and I₀ count only the defects left after close pairs have recombined. Then

D_I = 8.64×10⁻¹² cm²/s
k = 4π(5×10⁻⁸)(8.64×10⁻¹²) = 5.43×10⁻¹⁸ cm³/s
Δ = 8.0×10¹⁶ cm⁻³
kΔ = 0.434 s⁻¹, τ = 1/(kΔ) = 2.30 s.

The tail amplitude is Δx = 0.2 × 8.0×10¹⁶ = 1.6×10¹⁶ cm⁻³. It is within 1 percent of I after t = τ ln(0.2/0.01) = 6.90 s.

To find when I = fI₀, set q = fI₀/(fI₀ + Δ) equal to x exp(−kΔt):

t_f = τ ln[(fI₀ + Δ)/(fV₀)].

For f = 10⁻³ the logarithm is ln(800.2), and t_f = 15.4 s.

The comparison below keeps k and I₀ fixed. Its last column is the equal-concentration law, for which V₀ is lowered to I₀. Concentrations are in cm⁻³.

t/τ | I, full | I, tail | equal case
0 | 2.00×10¹⁶ | 1.60×10¹⁶ | 2.00×10¹⁶
2 | 2.23×10¹⁵ | 2.17×10¹⁵ | 1.33×10¹⁶
5 | 1.08×10¹⁴ | 1.08×10¹⁴ | 8.89×10¹⁵
10 | 7.26×10¹¹ | 7.26×10¹¹ | 5.71×10¹⁵

At 10τ the equal-concentration law is higher by a factor of nearly 8000. Direct integration of the two rate equations for x = 0.2, at selected times up to 20τ, agrees with the closed form for I to a relative tolerance of 10⁻⁶.

**What if interstitials also pair with each other?**

This changes the populations, but not the exponential character of the tail, provided that the vacancies are immobile and the pairs stay inert. Two interstitials have relative diffusion coefficient 2D_I. With the same capture radius, their encounter constant is 2k. Counting each pair once gives kI² pairs per unit volume and time, and each removes two interstitials. Allow a further factor p for a different pairing efficiency:

dV/dt = −kVI,
dI/dt = −kVI − 2pkI².

Now V − I increases, so V stays at or above Δ. With u = I/V,

d(ln u)/dt = −kV − (2p − 1)kI.

For p ≥ 1/2 this is at most −kΔ, so u → 0. Dividing by d(ln V)/dt = −kI and multiplying by u gives

du/d(ln V) = 1 + (2p − 1)u.

Separate the variables and integrate from u = x at V₀ to u = 0 at the final value V∞. For p > 1/2,

ln(V∞/V₀) = −ln[1 + (2p − 1)x]/(2p − 1),
V∞ = V₀[1 + (2p − 1)x]^(−1/(2p − 1)).

The final decay rate is kV∞ instead of kΔ. For p = 1 and x = 0.2, V∞/V₀ = 1/1.2 = 0.833, against 0.800 without pairing. The tail rate rises by about 4 percent, but I at 5τ is only 0.60 times its value without pairing.

The effect is much stronger near equality. For p = 1 and x → 1, half the vacancies survive, and the long 1/t window disappears. That window therefore requires pairing to be weak, as well as Δ ≪ I₀.

**How far to trust the example**

The concentrations describe heavy irradiation. As-grown carbon-vacancy concentrations are far lower, very roughly 10¹³ cm⁻³. With Δ that small, τ would be about 5 hours, and 10¹⁵ cm⁻³ traps of the same capture radius would remove interstitials a hundred times faster than the vacancies do. The seconds found here are model values, not an observed annealing time. They count from a moment when the crystal is already at 500 K: in the same model, heating from 300 K at 10 K/s would leave only about 30 percent of the interstitials on arrival. The assumption most likely to spoil them is the simple rate constant:

- **Migration energy.** An increase of 0.1 eV, with the prefactor fixed, reduces k by a factor of 10. The tail time becomes about 23 s.
- **Reaction barrier.** Let the flux at contact be 4πa²κc(a). Equating it to the diffusive supply 4πaD[c∞ − c(a)] multiplies k by h/(1 + h), where h = κa/D. I estimate κ = (D/ℓ)exp(−E_b/k_BT), with hop length ℓ = 0.3 nm. For E_b = 0.1 eV, k is 7.1 times smaller than 4πaD. The barrier itself accounts for a factor of 4.4, because the finite hop rate already lowers k by a factor of 1.6 at E_b = 0. If interstitial pairs follow the same contact law without the barrier, p = 4.4 and V∞/V₀ = 0.887. If they react at every contact, p = 7.1 and V∞/V₀ = 0.907.
- **Charge.** For single opposite charges without screening, the interaction is −k_BT r_c/r. The steady flux through this potential gives 1/k = ∫ₐ^∞ exp(−r_c/r)/(4πDr²) dr, so k = 4πDr_c/[1 − exp(−r_c/a)]. With relative permittivity 9.7, r_c = 3.45 nm and k rises by a factor of 6.9. Screening weakens the attraction. With 2×10¹⁶ cm⁻³ mobile single charges, the initial interstitial density, the Debye length is 34 nm and the factor is about 6.3. With 8×10¹⁶ cm⁻³ they are 17 nm and about 5.9. A Debye sphere then holds only two or three charges, so these are rough values.

Without pairing, a change in the constant k only rescales time. With pairing it can also change V∞, but the tail stays exponential. Other omissions are smaller for these numbers:

- **Traps.** Fixed traps of density N and the same capture radius, if they stay active after each capture, add kN to the decay rate. They also spare some vacancies. Dividing the two rate equations gives dI/dV = 1 + N/V, so V ends at the value V∞ > Δ that satisfies V∞ + N ln(V∞/V₀) = Δ, and the final rate is k(V∞ + N). If each of 10¹⁵ cm⁻³ donors acted as such a trap, kN would be 1.25 percent of kΔ and the full rise 1.5 percent. If each donor could hold only one interstitial, the full rise would be 1.25 percent. Existing interstitial clusters could add more. If vacancies and interstitials were created in equal numbers, the clusters hold Δ interstitials per unit volume. With at least two in each cluster, N ≤ Δ/2. For the same capture radius, kN is then at most half of kΔ, and the full rise, with the spared vacancies included, is at most 58 percent.
- **Surface.** In time τ an interstitial diffuses over L = √(D_Iτ) = 45 nm. Starting at depth z among vacancies of density Δ, it reaches an absorbing surface with a probability w(z) that obeys D_I d²w/dz² = w/τ, with w(0) = 1 and w → 0 at great depth. Hence w = exp(−z/L). Averaging over a 10 μm layer gives a loss of at most 0.45 percent of the initial interstitials.
- **Diffusion transient.** Averaged over the first τ, it raises k by 1.3 percent.
- **Thermal generation.** A source kP, with P the equilibrium product of the two concentrations, would end the decay at I ≈ P/Δ when this is much less than Δ. Take P = N_C² exp(−E_F/k_BT), with N_C = 4.8×10²² cm⁻³ carbon sites and a rough pair formation energy E_F = 10 eV. The floor is then of order 10⁻⁷² cm⁻³, which is negligible.

**What "eventually" means**

The exponential is the long-time limit of the rate equations, which replace the surroundings of every interstitial by an average. Treat the surviving vacancies as frozen and randomly placed with density Δ. An interstitial may then happen to lie in a large empty region. A sphere of radius R is empty with probability exp(−4πΔR³/3). Inside it, the slowest diffusion mode that vanishes at the edge, sin(πr/R)/r, decays as exp(−π²Dt/R²). The product has the leading exponent −S, where

S(R) = (4π/3)ΔR³ + π²Dt/R².

Setting dS/dR = 0 gives Dt = 2ΔR⁵/π and S = (10π/3)ΔR³. Since R then grows as t^(1/5), S grows as t^(3/5), more slowly than kΔt. Such regions finally dominate. The crossover is where S equals

kΔt = 4πaΔDt = 8aΔ²R⁵,

or R² = 5π/(12aΔ). Here R ≈ 180 nm and the crossover is near 5000τ, with prefactors ignored. The perfectly absorbing edge makes this too late, because an interstitial can penetrate about 45 nm among the surrounding vacancies. If they are treated as a uniform medium that removes interstitials at the rate kΔ, the crossover for empty spheres moves to about 1700τ, with R ≈ 110 nm. Partly depleted spheres are less rare: keeping a fraction g of the vacancies multiplies the exponent 4πΔR³/3 by 1 − g + g ln g. With g ≈ 0.3 throughout the sphere, the crossover comes down to about 1400τ. Letting the depletion fade smoothly with radius lowers it further, to about 1000τ.

A sample of area 1 mm² and thickness 10 μm has volume 10⁻⁵ cm³. The mean-field tail predicts one remaining interstitial when 1.6×10¹¹ exp(−t/τ) = 1, at about 26τ. By this estimate, the interstitials in such a sample are gone long before the slower law matters. The remaining values are in the numerical output below.

Calculated quantities

```
Temperature 500 K, kT 0.04309 eV
V0 1.00e+17, I0 2.00e+16, excess 8.00e+16 cm^-3
I0/V0 0.200; capture radius 0.50 nm
Diffusion prefactor 1.0e-03 cm^2/s
Interstitial migration energy 0.80 eV
Interstitial diffusion coefficient 8.637e-12 cm^2/s
Annihilation constant k 5.427e-18 cm^3/s
Tail rate k*excess 0.4341 1/s; tail time 2.303 s
Tail amplitude 1.600e+16 cm^-3
Tail accurate to 1 percent after 6.900 s
Time to I/I0 = 1e-03: 15.398 s
Table: t/tau, t (s), then V, I, tail, equal-law (cm^-3)
 0   0.000 1.0000e+17 2.0000e+16 1.6000e+16 2.0000e+16
 1   2.303 8.6354e+16 6.3535e+15 5.8861e+15 1.6000e+16
 2   4.607 8.2226e+16 2.2256e+15 2.1654e+15 1.3333e+16
 5  11.517 8.0108e+16 1.0795e+14 1.0781e+14 8.8889e+15
10  23.034 8.0001e+16 7.2641e+11 7.2640e+11 5.7143e+15
Near-equal case V0/I0 = 1.001 (dimensionless)
kV0t 30: k*excess*t 0.0300, ktI 0.9528, log slope 0.9828
kV0t 1000: k*excess*t 0.9990, ktI 0.5814, log slope 1.5804
kV0t 10000: k*excess*t 9.9900, ktI 0.0005, log slope 9.9905
Radial diffusion flux/(4 pi a D) 1.1128, formula 1.1128
Neglected effects:
Pairing: final V/V0 0.8333, without 0.8000
Pairing: I at 5 tau times 0.5972
Extra barrier 0.10 eV: k smaller by 7.11 times
Barrier and pairing: final V/V0 0.9068
Hop length 0.30 nm; permittivity 9.7
Opposite charges: Onsager radius 3.45 nm
Opposite charges: k larger by 6.90 times
Migration energy +0.1 eV: k smaller by 10.2 times
Donors 1.0e+15 cm^-3: trap rate/tail rate 0.0125
Diffusion length in tail time 44.6 nm
Layer 10 um: surface loss at most 0.0045
Transient: mean k excess over first tau 0.0126
Vacancy migration 3.5 eV: D_V/D_I 6.1e-28
Frenkel energy 10.0 eV, sites 4.8e+22 cm^-3
Thermal floor: log10(I in cm^-3) -72.3
Sample area 1.0 mm^2: last I at 25.8 tau
Void crossover: 4959 tau, radius 181 nm
```
